# Thermal conductivity of gapless ferromagnetic magnons at constant mean free path: verification in Python

```python
"""
Result under test: gapless magnons with E = D k^2 and constant mean free path l
have the thermal conductivity
    kappa = zeta(3) kB^3 l T^2 / (pi^2 hbar D)      (three dimensions).
Symbols: D spin-wave stiffness (J m^2), k wavenumber (1/m), T temperature (K),
l mean free path (m), n Bose occupation at zero chemical potential,
x = E/(kB T), C heat capacity per volume, gap = energy of the k = 0 magnon.
The formula is compared with (a) a free-flight calculation of the heat flux in a
finite temperature gradient and (b) a 3D integral over k with velocities taken
from finite differences of the dispersion.
Example: rough parameters typical of yttrium iron garnet at 2 K.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as q_e, physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

mu_B = physical_constants["Bohr magneton"][0]
pi = np.pi

# ---------------- example inputs (rough, garnet-like) ----------------
D_meV_nm2 = 5.3
D = D_meV_nm2 * 1e-3 * q_e * 1e-18
l = 100e-6
T0 = 2.0
g_factor = 2.0
mu0_M = 0.25            # tesla, low-temperature magnetization times mu0
cell = 1.24e-9          # cubic cell edge
v_trans, v_long = 3.8e3, 7.2e3   # sound speeds, m/s


def kappa_formula(T):
    return zeta(3) * kB**3 * l * T**2 / (pi**2 * hbar * D)


def legendre(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (a + b), 0.5 * (b - a) * w


def kappa_3d(energy, T, kmax, axis=2, tau=None, nk=160, nc=48, nphi=16):
    """3D quadrature of E v_i^2 tau dn/dT; tau = l/|v| unless tau is given."""
    k, wk = legendre(0.0, kmax, nk)
    c, wc = legendre(-1.0, 1.0, nc)
    phi = 2 * pi * (np.arange(nphi) + 0.5) / nphi
    K, Cc, P = np.meshgrid(k, c, phi, indexing="ij")
    S = np.sqrt(1 - Cc**2)
    vec = [K * S * np.cos(P), K * S * np.sin(P), K * Cc]
    step = 1e-4 * K
    vel = []
    for i in range(3):
        up = [vec[j] + (step if j == i else 0) for j in range(3)]
        dn = [vec[j] - (step if j == i else 0) for j in range(3)]
        vel.append((energy(*up) - energy(*dn)) / (2 * step * hbar))
    speed = np.sqrt(vel[0]**2 + vel[1]**2 + vel[2]**2)
    half_x = energy(*vec) / (2 * kB * T)
    E_dndT = kB * (half_x / np.sinh(half_x))**2
    life = l / speed if tau is None else tau
    weight = wk[:, None, None] * wc[None, :, None] * (2 * pi / nphi)
    return np.sum(weight * K**2 * E_dndT * vel[axis]**2 * life) / (2 * pi)**3


def quadratic(kx, ky, kz):
    return D * (kx**2 + ky**2 + kz**2)


def k_cut(T):
    return np.sqrt(45 * kB * T / D)


# ---------------- main formula: free-flight heat flux ----------------
def kappa_flight(T, drop_per_path):
    """Flux of carriers holding the occupation of their last scattering point."""
    grad = drop_per_path / l
    k, wk = legendre(0.0, k_cut(T), 120)
    c, wc = legendre(-1.0, 1.0, 20)
    s, ws = np.polynomial.laguerre.laggauss(10)
    K, Cc, S = np.meshgrid(k, c, s * l, indexing="ij")
    T_source = T - grad * S * Cc
    n = 1 / np.expm1(D * K**2 / (kB * T_source))
    w = wk[:, None, None] * wc[None, :, None] * ws[None, None, :]
    flux = np.sum(w * K**2 * D * K**2 * (2 * D * K / hbar) * Cc * n) / (2 * pi)**2
    return -flux / grad


kap = kappa_formula(T0)
kap_flight = kappa_flight(T0, 1e-3 * T0)
kap_3d = kappa_3d(quadratic, T0, k_cut(T0))
assert abs(kap_flight / kap - 1) < 1e-5
assert abs(kap_3d / kap - 1) < 1e-6


# ---------------- Bose integral and spectral share ----------------
def bose_weight(x):
    return (0.5 * x / np.sinh(0.5 * x))**2 if x > 0 else 1.0


bose_integral = quad(lambda x: x * bose_weight(x), 0, 80, epsabs=1e-12)[0]
assert abs(bose_integral - 6 * zeta(3)) < 1e-8


def share_below(x):
    return quad(lambda t: t * bose_weight(t), 0, x)[0] / bose_integral


x_med = brentq(lambda x: share_below(x) - 0.5, 0.5, 10)
k_med = np.sqrt(x_med * kB * T0 / D)
v_med = 2 * D * k_med / hbar

# ---------------- powers of temperature on one fixed k grid ----------------
kfix = k_cut(2 * T0)


def power(energy, kmax, tau=None):
    hot = kappa_3d(energy, 2 * T0, kmax, tau=tau)
    cold = kappa_3d(energy, T0, kmax, tau=tau)
    return np.log2(hot / cold)


def sound(speed):
    return lambda kx, ky, kz: hbar * speed * np.sqrt(kx**2 + ky**2 + kz**2)


p_path = power(quadratic, kfix)
p_life = power(quadratic, kfix, tau=1e-7)
p_lin = power(sound(v_trans), 45 * kB * 2 * T0 / (hbar * v_trans))
assert abs(p_path - 2) < 1e-5
assert abs(p_life - 2.5) < 1e-5
assert abs(p_lin - 3) < 1e-5


# ---------------- heat capacity and magnon density ----------------
def density_formula(T):
    return zeta(1.5) * (kB * T / (4 * pi * D))**1.5


def heat_capacity_formula(T):
    return 3.75 * zeta(2.5) * kB * (kB * T / (4 * pi * D))**1.5


def moment(T, with_energy):
    k, w = legendre(0.0, k_cut(1.1 * T0), 200)
    E = D * k**2
    return np.sum(w * k**2 * (E if with_energy else 1) / np.expm1(E / (kB * T))) / (2 * pi**2)


dT = 1e-3 * T0
C_num = (moment(T0 + dT, True) - moment(T0 - dT, True)) / (2 * dT)
C = heat_capacity_formula(T0)
assert abs(C_num / C - 1) < 1e-5
n_mag = density_formula(T0)
assert abs(moment(T0, False) / n_mag - 1) < 1e-5
v_eff = 3 * kap / (C * l)


# ---------------- effect of a gap ----------------
def gap_ratio(y):
    return quad(lambda x: (x - y) * bose_weight(x), y, y + 80,
                epsabs=1e-12, limit=200)[0] / (6 * zeta(3))


y = 0.05
series = 1 - pi**2 * y / (18 * zeta(3)) + y**2 / (12 * zeta(3))
assert abs(gap_ratio(y) - series) < 1e-6
gap_1T = g_factor * mu_B * 1.0
gapped = kappa_3d(lambda a, b, c: gap_1T + quadratic(a, b, c), T0, k_cut(T0))
assert abs(gapped / kap - gap_ratio(gap_1T / (kB * T0))) < 1e-5

# ---------------- dipolar interaction, zero internal field ----------------
E_dip = g_factor * mu_B * mu0_M


def dipolar(kx, ky, kz):
    """Magnetization along z; sin^2 of the angle between k and z enters."""
    k2 = kx**2 + ky**2 + kz**2
    return np.sqrt(D * k2 * (D * k2 + E_dip * (kx**2 + ky**2) / k2))


dip = {}
for T in (1.0, 2.0, 4.0):
    dip[T] = [kappa_3d(dipolar, T, k_cut(T), axis=a) / kappa_formula(T) for a in (2, 0)]
fine = kappa_3d(dipolar, 1.0, k_cut(1.0), axis=2, nk=240, nc=96, nphi=8)
assert abs(fine / kappa_formula(1.0) - dip[1.0][0]) < 1e-4
assert (dip[1.0][0] + 2 * dip[1.0][1]) / 3 < (dip[4.0][0] + 2 * dip[4.0][1]) / 3 < 1


# ---------------- band curvature: simple-cubic cosine band ----------------
def cosine_band(kx, ky, kz):
    return 4 * D / cell**2 * sum(np.sin(0.5 * q * cell)**2 for q in (kx, ky, kz))


assert k_cut(T0) * cell < pi
band_ratio = kappa_3d(cosine_band, T0, k_cut(T0)) / kap
assert band_ratio > 1


# ---------------- phonons with the same mean free path ----------------
def phonon_branch(T, speed):
    return 2 * pi**2 / 45 * kB * (kB * T / (hbar * speed))**3 * speed * l


ph_num = kappa_3d(sound(v_trans), T0, 45 * kB * T0 / (hbar * v_trans))
assert abs(ph_num / phonon_branch(T0, v_trans) - 1) < 1e-5
kap_ph = 2 * phonon_branch(T0, v_trans) + phonon_branch(T0, v_long)
T_equal = T0 * kap / kap_ph
E_cross = (hbar * v_trans)**2 / D
k_cross = hbar * v_trans / D
assert abs(quadratic(0, 0, k_cross) / sound(v_trans)(0, 0, k_cross) - 1) < 1e-12

# ---------------- printed numbers ----------------
print(f"stiffness D = {D_meV_nm2:.1f} meV nm^2 = {D:.3e} J m^2")
print(f"mean free path l = {l*1e6:.0f} um, temperature T = {T0:.1f} K")
print(f"thermal energy kB T = {kB*T0/q_e*1e3:.4f} meV")
print(f"zeta(3) = {zeta(3):.6f}, Bose integral = {bose_integral:.6f}")
print(f"kappa, formula            = {kap:.5f} W/(m K)")
print(f"kappa, free-flight flux   = {kap_flight:.5f} W/(m K)")
print(f"kappa, 3D k integral      = {kap_3d:.5f} W/(m K)")
for T in (1.0, 2.0, 4.0):
    print(f"kappa formula at {T:.0f} K = {kappa_formula(T):.4f} W/(m K)")
print(f"power of T, constant path, quadratic band     = {p_path:.4f}")
print(f"power of T, constant lifetime, quadratic band = {p_life:.4f}")
print(f"power of T, constant path, linear band        = {p_lin:.4f}")
print(f"magnon heat capacity C = {C:.3f} J/(m^3 K)")
print(f"effective speed 3 kappa/(C l) = {v_eff:.1f} m/s")
print(f"median heat-carrying energy = {x_med:.4f} kB T"
      f" = {x_med*kB*T0/q_e*1e3:.4f} meV")
print(f"wavelength at median energy = {2*pi/k_med*1e9:.2f} nm")
print(f"speed at median energy = {v_med:.1f} m/s")
print(f"lifetime l/v at median energy = {l/v_med*1e9:.1f} ns")
print(f"magnons per cubic cell, quadratic band (edge {cell*1e9:.2f} nm) = {n_mag*cell**3:.3e}")
print(f"dipolar energy g muB mu0M / kB (mu0M = {mu0_M:.2f} T) = {E_dip/kB:.4f} K")
for T in (1.0, 2.0, 4.0):
    print(f"dipolar/plain kappa at {T:.0f} K: along M {dip[T][0]:.4f},"
          f" across M {dip[T][1]:.4f}")
for B in (0.01, 1.0, 7.0):
    gap = g_factor * mu_B * B
    print(f"gap for {B:.2f} T = {gap/kB:.4f} K, kappa ratio at {T0:.0f} K"
          f" = {gap_ratio(gap/(kB*T0)):.4f}")
print(f"small-gap slope pi^2/(18 zeta(3)) = {pi**2/(18*zeta(3)):.4f}")
print(f"cosine-band/plain kappa at {T0:.0f} K = {band_ratio:.4f}")
print(f"sound speeds: transverse {v_trans/1e3:.1f} km/s, longitudinal {v_long/1e3:.1f} km/s")
print(f"phonon kappa, same l, at {T0:.0f} K = {kap_ph:.4f} W/(m K)")
print(f"magnon and phonon kappa equal at T = {T_equal:.3f} K")
print(f"magnon-phonon crossing energy / kB = {E_cross/kB:.2f} K")
print(f"share of magnon heat flow above the crossing = {1-share_below(E_cross/(kB*T0)):.4f}")
print("checks complete")
```

Printed output:

```
stiffness D = 5.3 meV nm^2 = 8.492e-40 J m^2
mean free path l = 100 um, temperature T = 2.0 K
thermal energy kB T = 0.1723 meV
zeta(3) = 1.202057, Bose integral = 7.212341
kappa, formula            = 1.43177 W/(m K)
kappa, free-flight flux   = 1.43177 W/(m K)
kappa, 3D k integral      = 1.43177 W/(m K)
kappa formula at 1 K = 0.3579 W/(m K)
kappa formula at 2 K = 1.4318 W/(m K)
kappa formula at 4 K = 5.7271 W/(m K)
power of T, constant path, quadratic band     = 2.0000
power of T, constant lifetime, quadratic band = 2.5000
power of T, constant path, linear band        = 3.0000
magnon heat capacity C = 9.143 J/(m^3 K)
effective speed 3 kappa/(C l) = 4698.0 m/s
median heat-carrying energy = 3.2702 kB T = 0.5636 meV
wavelength at median energy = 19.27 nm
speed at median energy = 5251.6 m/s
lifetime l/v at median energy = 19.0 ns
magnons per cubic cell, quadratic band (edge 1.24 nm) = 6.557e-04
dipolar energy g muB mu0M / kB (mu0M = 0.25 T) = 0.3359 K
dipolar/plain kappa at 1 K: along M 0.9186, across M 0.9716
dipolar/plain kappa at 2 K: along M 0.9572, across M 0.9853
dipolar/plain kappa at 4 K: along M 0.9779, across M 0.9925
gap for 0.01 T = 0.0134 K, kappa ratio at 2 K = 0.9969
gap for 1.00 T = 1.3434 K, kappa ratio at 2 K = 0.7247
gap for 7.00 T = 9.4040 K, kappa ratio at 2 K = 0.0592
small-gap slope pi^2/(18 zeta(3)) = 0.4561
cosine-band/plain kappa at 2 K = 1.0092
sound speeds: transverse 3.8 km/s, longitudinal 7.2 km/s
phonon kappa, same l, at 2 K = 1.7155 W/(m K)
magnon and phonon kappa equal at T = 1.669 K
magnon-phonon crossing energy / kB = 13.70 K
share of magnon heat flow above the crossing = 0.0749
checks complete
```
